\section*{Counting rectangles in an L-shaped gate contact}

Fracturing cuts a mask pattern into axis-parallel rectangles that cover it exactly and have disjoint interiors. For a connected rectilinear polygon whose holes have positive area and whose boundary loops are simple and mutually disjoint, the general statement is
\begin{equation}
N_{\min}=V-L-H+1 .
\end{equation}
Here $V$ counts reflex vertices (interior angle $270^\circ$, hole corners included) and $H$ counts holes. A chord is an axis-parallel segment joining two reflex vertices, with everything between its ends in the polygon's interior. $L$ is the largest number of chords that share no point, endpoints included.

\subsection*{The model}

With length unit $a$, the contact is
\begin{equation}
[0,4a]\times[0,a]\;\cup\;[0,3a]\times[a,4a],
\end{equation}
minus a square window
\begin{equation}
(a,2a)\times(a+\delta,\,2a+\delta),\qquad 0\le\delta<2a .
\end{equation}
The model dimensions are $a=20$ nm and, for the raised window, $\delta=5$ nm.

\textbf{Predict:} what are $V$ and $H$?

The L has one reflex vertex, $(3a,a)$, and the window adds four. Thus $V=5$ and $H=1$ for every allowed $\delta$.

\subsection*{Raised window, $\delta>0$}

\textbf{Predict:} is there a chord?

Reflex vertices share an axis-parallel line only when they are neighbouring window corners. The segment between them is a window edge, so $L=0$. The formula gives $5-0-1+1=5$.

Five rectangles suffice:

\begin{center}
\begin{tabular}{lll}
Piece & Rectangle & Area (nm$^2$)\\
Base & $[0,4a]\times[0,a]$ & 1600\\
Left & $[0,a]\times[a,4a]$ & 1200\\
Right & $[2a,3a]\times[a,4a]$ & 1200\\
Top & $[a,2a]\times[2a+\delta,4a]$ & 700\\
Sliver & $[a,2a]\times[a,a+\delta]$ & 100
\end{tabular}
\end{center}

\textbf{Predict:} how could five points prove that four rectangles fail?

Choose points no two of which fit in one allowed rectangle. With $d=\delta/a$ and coordinates in units of $a$, take
\begin{equation}
\begin{aligned}
P_1&=(\tfrac12,\tfrac32+d), & P_2&=(\tfrac52,\tfrac32+d), & P_3&=(\tfrac32,3+\tfrac d2),\\
P_4&=(\tfrac32,1+\tfrac d2), & P_5&=(\tfrac72,\tfrac12).
\end{aligned}
\end{equation}
An axis-parallel rectangle containing any two of $P_1,\dots,P_4$ contains part of the open window. One containing $P_5$ and any other point contains part of the region $x>3a,\ y>a$ outside the L. Each point therefore needs its own rectangle, and $N_{\min}=5$.

\subsection*{Aligned window, $\delta=0$}

\textbf{Predict:} which piece disappears?

The sliver's area $a\delta$ vanishes, leaving four rectangles. Points $P_1,P_2,P_3,P_5$ at $d=0$ still exclude one another, so four are necessary.

In the formula, the segment from $(2a,a)$ to $(3a,a)$ has become a chord. No other pair of reflex vertices gives one, so $L=1$ and $5-1-1+1=4$. Altogether,
\begin{equation}
N_{\min}(\delta)=
\begin{cases}
4, & \delta=0,\\
5, & 0<\delta<2a .
\end{cases}
\end{equation}

\subsection*{Last check: no window}

\textbf{Predict:} what remains if the window is filled?

Now $V=1$ and $L=H=0$, so the formula gives 2. The two rectangles defining the L attain this count, and one rectangle cannot equal an L. The direct count and the general statement agree in all three cases.